# Zak phases and the sign of the surface logarithmic derivative: verification in Python

```python
"""
Result under test: for a 1D crystal with V(-x) = V(x), cut at x = 0 and filling
x > 0, the logarithmic derivative L = psi'(0)/psi(0) of the decaying solution
in gap n has the sign
    s_n = (-1)^(n-1) * exp(i * sum of Zak phases of bands 1..n),
and exp(i theta_n) = -s_n * s_(n-1), with s_0 = -1 below all bands.
Symbols: a period (nm), G = 2 pi/a, C = 2m/hbar^2 (1/(eV nm^2)),
V(x) = sum_j 2 U_j cos(j G x) + 2 S_j sin(j G x), energies in eV,
kappa = decay constant of psi (1/nm), D = half trace of the cell matrix.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

C = 2 * const.m_e * const.e / const.hbar**2 * 1e-18
a = 0.31
G = 2 * np.pi / a
STEPS = 300      # integration steps per period
MESH = 60        # k points in the Wilson loop, k = -pi/a first, k = 0 at MESH/2
GMAX = 12        # plane waves -GMAX..GMAX


def potential(U, x):
    U = np.asarray(U, float)
    harmonics = np.arange(1, U.shape[-1] + 1)
    return 2 * np.cos(G * np.outer(x, harmonics)) @ U.T


def integrate(V, E, psi, slope, h, keep=False):
    """Runge-Kutta for psi'' = C (V-E) psi; V is sampled at half steps."""
    path = [psi]
    for i in range((len(V) - 1) // 2):
        q0, q1, q2 = C*(V[2*i] - E), C*(V[2*i+1] - E), C*(V[2*i+2] - E)
        p1, s1 = slope, q0 * psi
        p2, s2 = slope + h/2 * s1, q1 * (psi + h/2 * p1)
        p3, s3 = slope + h/2 * s2, q1 * (psi + h/2 * p2)
        p4, s4 = slope + h * s3, q2 * (psi + h * p3)
        psi = psi + h/6 * (p1 + 2*p2 + 2*p3 + p4)
        slope = slope + h/6 * (s1 + 2*s2 + 2*s3 + s4)
        if keep:
            path.append(psi)
    return (psi, slope, np.array(path)) if keep else (psi, slope)


def cell(U, E):
    """Cell matrix entries, L from the Bloch factor, and kappa."""
    E = np.asarray(E, float)
    V = potential(U, np.linspace(0, a, 2*STEPS + 1))
    if V.ndim == 2:
        V = V[:, :, None]
    one, zero = np.ones_like(E), np.zeros_like(E)
    psi, slope = integrate(V, E, np.stack([one, zero]),
                           np.stack([zero, one]), a/STEPS)
    D = (psi[0] + slope[1]) / 2
    root = np.sqrt(np.maximum(D**2 - 1, 0))
    lam = D - np.sign(D) * root
    L = (lam - psi[0]) / psi[1]
    kappa = np.arccosh(np.maximum(np.abs(D), 1)) / a
    return dict(u=psi[0], v=psi[1], du=slope[0], dv=slope[1], L=L, kappa=kappa)


def deep_solution(U, E, cells, keep=False):
    """Decaying solution from its definition: start at zero deep inside."""
    E = np.asarray(E, float)
    n = cells * STEPS
    V = potential(U, np.linspace(cells*a, 0, 2*n + 1))
    if V.ndim == 2:
        V = V[:, :, None]
    return integrate(V, E, np.zeros_like(E), -np.ones_like(E), -a/STEPS, keep)


def band_mesh(U, S=()):
    g = np.arange(-GMAX, GMAX + 1)
    size = len(g)
    W = np.zeros((size, size), complex)
    for sign_part, coefs in ((1, U), (-1j, S)):
        for j, value in enumerate(coefs, 1):
            lower = sign_part * value * np.eye(size, k=-j)
            W += lower + lower.conj().T
    k = -G/2 + G * np.arange(MESH) / MESH
    H = np.array([W + np.diag((q + G*g)**2 / C) for q in k])
    return np.linalg.eigh(H)


def zak_factor(vectors, first, last):
    """exp(i theta) of bands first..last (counted from 1), origin x = 0."""
    B = vectors[:, :, first-1:last]
    closing = np.zeros_like(B[0])
    closing[:-1] = B[0][1:]
    product = 1.0 + 0j
    for j in range(MESH):
        following = B[j+1] if j + 1 < MESH else closing
        product *= np.linalg.det(B[j].conj().T @ following)
        product /= abs(product)
    return np.conj(product)


def gap_edges(levels, n):
    row = levels[0] if n % 2 else levels[MESH//2]
    return row[n-1], row[n]


# ---- sign law on sixteen crystals, four gaps each, three energies per gap
strength = np.array([1.5, 2.0, 2.5, 3.0])
sign_sets = list(itertools.product((-1, 1), repeat=4))
crystals = np.array([np.array(s) * strength for s in sign_sets])
meshes = [band_mesh(U) for U in crystals]
energies = []
for levels, _ in meshes:
    row = [levels[MESH//2][0] - 2.0]
    for n in range(1, 5):
        low, high = gap_edges(levels, n)
        assert high - low > 1.0
        row += [low + f * (high - low) for f in (0.2, 0.5, 0.8)]
    energies.append(row)
energies = np.array(energies)
psi, slope = deep_solution(crystals, energies, 30)
L_deep = slope / psi
m = cell(crystals, energies)
assert np.allclose(m["u"][:, 1:], m["dv"][:, 1:], atol=1e-5)
assert np.allclose(m["L"], L_deep, rtol=1e-4)
assert np.allclose(m["du"][:, 1:] / m["v"][:, 1:], L_deep[:, 1:]**2, rtol=1e-3)

signs_found = {}
checked = 0
for p, (levels, vectors) in enumerate(meshes):
    s = [np.sign(L_deep[p, 0])]
    assert s[0] == -1
    running = 1.0
    for n in range(1, 5):
        three = np.sign(L_deep[p, 3*n-2:3*n+1])
        assert np.all(three == three[0])
        s.append(three[0])
        z = zak_factor(vectors, n, n)
        at_zero = vectors[MESH//2][:, n-1]
        at_edge = vectors[0][1:, n-1]
        parity_zero = np.vdot(at_zero, at_zero[::-1])
        parity_edge = np.vdot(at_edge, at_edge[::-1])
        assert abs(z - parity_zero * parity_edge) < 1e-3
        running = running * z
        assert abs(s[n] - (-1)**(n-1) * running) < 1e-3
        assert abs(z + s[n] * s[n-1]) < 1e-3
        top_parity = parity_edge if n % 2 else parity_zero
        assert abs(top_parity - s[n]) < 1e-3
        assert s[n] == -np.sign(crystals[p, n-1])
        checked += 1
    signs_found[sign_sets[p]] = s
# cut moved by half a period: harmonics with odd index change sign
for key, s in signs_found.items():
    moved = signs_found[(-key[0], key[1], -key[2], key[3])]
    assert all(moved[n] == (-1)**n * s[n] for n in range(1, 5))

# ---- gap 1 closed (true period a/2): total phase of two touching bands
for U2 in (-2.0, 2.0):
    levels, vectors = band_mesh((0.0, U2))
    assert abs(levels[0][1] - levels[0][0]) < 1e-6
    E = np.mean(gap_edges(levels, 2))
    psi, slope = deep_solution((0.0, U2), E, 30)
    assert abs(np.sign(slope/psi) + zak_factor(vectors, 1, 2)) < 1e-3

# ---- worked example: cut through the well (bond) or midway between wells
U_bond, U_mid = (-0.55,), (0.55,)
levels, vectors = band_mesh(U_bond)
low, high = gap_edges(levels, 1)
centre = (low + high) / 2
vacuum = high + 4.0
theta_bond = abs(np.angle(zak_factor(vectors, 1, 1)))
theta_mid = abs(np.angle(zak_factor(band_mesh(U_mid)[1], 1, 1)))
L_bond, L_mid = float(cell(U_bond, centre)["L"]), float(cell(U_mid, centre)["L"])
assert L_bond > 0 > L_mid

# energy slope of L against the integrated tail
dE = 1e-3
psi, slope, path = deep_solution(U_bond, np.array([centre-dE, centre, centre+dE]),
                                 60, keep=True)
L3 = slope / psi
slope_difference = (L3[2] - L3[0]) / (2*dE)
slope_integral = C * simpson(path[:, 1]**2, dx=a/STEPS) / path[-1, 1]**2
assert abs(slope_difference / slope_integral - 1) < 1e-3

branch = minimize_scalar(lambda E: -float(cell(U_bond, E)["kappa"]),
                         bounds=(low, high), method="bounded",
                         options={"xatol": 1e-7})
E_branch, kappa_max = branch.x, -branch.fun
tail = 1 / (2 * kappa_max)


def mismatch(E, shift):
    """Zero when the crystal cut at x = shift matches the flat vacuum."""
    L = float(cell(U_bond, E)["L"])
    scale = 1 / np.hypot(1, L)
    V = potential(U_bond, np.linspace(0, shift, 81))
    p, s = integrate(V, E, scale, L*scale, shift/40)
    return s - np.sqrt(C * (vacuum - E)) * p


def surface_level(shift):
    return brentq(mismatch, low + 1e-6, high - 1e-6, args=(shift,), xtol=1e-9)


E_surface = surface_level(0.0)
kappa_vac = np.sqrt(C * (vacuum - E_surface))
kappa_surface = float(cell(U_bond, E_surface)["kappa"])


def slab_levels(U, cells, both_sides):
    """Levels inside the gap by finite differences on a slab next to vacuum."""
    per_cell, outside = 100, 500
    h = a / per_cell
    end = per_cell * cells
    i = np.arange(-outside, end + (outside if both_sides else 0))
    V = potential(U, i*h)
    inner = V.copy()
    V[(i < 0) | (i > end)] = vacuum
    border = (i == 0) | (i == end)
    V[border] = (inner[border] + vacuum) / 2
    t = 1 / (C * h**2)
    return eigh_tridiagonal(2*t + V, -t*np.ones(len(i)-1), eigvals_only=True,
                            select="v", select_range=(low+0.02, high-0.02))


slab_bond = slab_levels(U_bond, 40, False)
slab_mid = slab_levels(U_mid, 40, False)
assert len(slab_bond) == 1 and len(slab_mid) == 0
# second-order grid error of the slab is of order 1e-3 eV
assert abs(slab_bond[0] - E_surface) < 3e-3
film16, film20 = slab_levels(U_bond, 16, True), slab_levels(U_bond, 20, True)
assert len(film16) == 2 and len(film20) == 2
split16, split20 = np.ptp(film16), np.ptp(film20)
ratio_decay = np.exp(-kappa_surface * 4*a)
# the exponential law is the leading term for thick films
assert abs(split20/split16 / ratio_decay - 1) < 0.05

# ---- sizes of neglected effects
shift = 0.03
E_out, E_in = surface_level(-shift), surface_level(shift)
thermal = 0.01
E_thermal = max(abs(surface_level(d) - E_surface) for d in (-thermal, thermal))


def edge_condition(d, E, p0, s0):
    V = potential(U_bond, np.linspace(0, d, 161))
    p, s = integrate(V, E, p0, s0, d/80)
    return s - np.sqrt(C * (vacuum - E)) * p


lost_low = brentq(edge_condition, -0.15, 0.0, args=(low, 1.0, 0.0))
lost_high = brentq(edge_condition, 0.0, 0.15, args=(high, 0.0, 1.0))

image = const.e / (16 * np.pi * const.epsilon_0) * 1e9
offset = image / vacuum      # barrier meets the mean crystal potential at x = 0
x_out = np.linspace(-2.0, 0.0, 2401)
V_image = vacuum - image / (np.abs(x_out) + offset)


def image_mismatch(E):
    L = float(cell(U_bond, E)["L"])
    p, s = integrate(V_image, E, 1.0, np.sqrt(C*(V_image[0]-E)), 2.0/1200)
    return (L - s/p) / np.hypot(1, L)


E_image = brentq(image_mismatch, low + 1e-6, high - 1e-6, xtol=1e-8)
S2 = 0.2
theta_broken = np.angle(zak_factor(band_mesh(U_bond, (0.0, S2))[1], 1, 1))
kT = const.k * 300 / const.e
field = 0.3                  # MV/cm, high: reached in depletion only at heavy doping
mass_ratio = 5.0             # rough anisotropy of a silicon conduction valley

# ---- printed numbers
print(f"Sign law checked: {checked} gaps in {len(crystals)} crystals")
show = sign_sets.index((-1, 1, 1, -1))
print("Four-harmonic crystal, U_j (eV):", crystals[show])
for n in range(1, 5):
    e1, e2 = gap_edges(meshes[show][0], n)
    th = abs(np.angle(zak_factor(meshes[show][1], n, n))) / np.pi
    print(f" gap {n}: {e1:.3f} to {e2:.3f} eV, theta_{n}/pi = {th:.3f}, "
          f"mid-gap L = {L_deep[show, 3*n-1]:.3f} 1/nm")
print(f"Example: period {a} nm, U_1 = {U_bond[0]} eV (well at the cut)")
print(f"2m/hbar^2 = {C:.4f} 1/(eV nm^2)")
print(f"Bottom of band 1 = {levels[MESH//2][0]:.4f} eV")
print(f"Gap edges = {low:.4f} and {high:.4f} eV, width = {high-low:.4f} eV")
print(f"Vacuum level = {vacuum:.4f} eV")
print(f"Zak phase, cut through well = {theta_bond/np.pi:.4f} pi")
print(f"Zak phase, cut midway = {theta_mid/np.pi:.4f} pi")
print(f"Mid-gap energy = {centre:.4f} eV")
print(f"Mid-gap L, cut through well = {L_bond:.4f} 1/nm")
print(f"Mid-gap L, cut midway = {L_mid:.4f} 1/nm")
print(f"dL/dE by difference = {slope_difference:.3f} 1/(eV nm)")
print(f"dL/dE by tail integral = {slope_integral:.3f} 1/(eV nm)")
print(f"Branch point = {E_branch:.4f} eV, kappa = {kappa_max:.4f} 1/nm")
print(f"Density tail length 1/(2 kappa) = {tail:.4f} nm")
print(f"Surface level = {E_surface:.4f} eV")
print(f"Surface level above lower edge = {E_surface-low:.4f} eV")
print(f"kappa in vacuum at that level = {kappa_vac:.4f} 1/nm")
print(f"kappa in crystal at that level = {kappa_surface:.4f} 1/nm")
print(f"Slab diagonalization, cut through well = {slab_bond[0]:.4f} eV")
print(f"Slab gap states, cut midway = {len(slab_mid)}")
print(f"Cut moved {shift} nm outward: level moves {E_out-E_surface:+.4f} eV")
print(f"Cut moved {shift} nm inward: level moves {E_in-E_surface:+.4f} eV")
print(f"Level leaves gap at cut x = {lost_low:.4f} and {lost_high:.4f} nm")
print(f"Image barrier of metallic strength: level moves {E_image-E_surface:+.4f} eV")
print(f"Cut moved {thermal} nm, barrier fixed: level moves up to {E_thermal:.4f} eV")
print(f"kT at 300 K = {kT:.4f} eV")
print(f"Odd harmonic S_2 = {S2} eV: Zak phase = {theta_broken:+.5f} rad")
print(f"Film {16*a:.2f} nm: splitting = {split16:.5f} eV")
print(f"Film {20*a:.2f} nm: splitting = {split20:.5f} eV")
print(f"Splitting ratio = {split20/split16:.4f}, exp law = {ratio_decay:.4f}")
print(f"Field {field} MV/cm (rough): drop over tail = {field*0.1*tail:.4f} eV")
print(f"Mass ratio {mass_ratio} (rough): two-wave tail factor at fixed gap = {np.sqrt(mass_ratio):.2f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Sign law checked: 64 gaps in 16 crystals
Four-harmonic crystal, U_j (eV): [-1.5  2.   2.5 -3. ]
 gap 1: 2.154 to 4.774 eV, theta_1/pi = 0.000, mid-gap L = 12.735 1/nm
 gap 2: 13.107 to 17.816 eV, theta_2/pi = 0.000, mid-gap L = -23.951 1/nm
 gap 3: 33.060 to 37.336 eV, theta_3/pi = 1.000, mid-gap L = -25.402 1/nm
 gap 4: 59.684 to 65.808 eV, theta_4/pi = 0.000, mid-gap L = 36.895 1/nm
Example: period 0.31 nm, U_1 = -0.55 eV (well at the cut)
2m/hbar^2 = 26.2468 1/(eV nm^2)
Bottom of band 1 = -0.0386 eV
Gap edges = 3.3534 and 4.4531 eV, width = 1.0997 eV
Vacuum level = 8.4531 eV
Zak phase, cut through well = 0.0000 pi
Zak phase, cut midway = 1.0000 pi
Mid-gap energy = 3.9032 eV
Mid-gap L, cut through well = 10.1882 1/nm
Mid-gap L, cut midway = -10.1883 1/nm
dL/dE by difference = 19.823 1/(eV nm)
dL/dE by tail integral = 19.823 1/(eV nm)
Branch point = 3.8840 eV, kappa = 0.7116 1/nm
Density tail length 1/(2 kappa) = 0.7027 nm
Surface level = 3.9373 eV
Surface level above lower edge = 0.5839 eV
kappa in vacuum at that level = 10.8869 1/nm
kappa in crystal at that level = 0.7082 1/nm
Slab diagonalization, cut through well = 3.9372 eV
Slab gap states, cut midway = 0
Cut moved 0.03 nm outward: level moves -0.3196 eV
Cut moved 0.03 nm inward: level moves +0.3095 eV
Level leaves gap at cut x = -0.0809 and 0.0736 nm
Image barrier of metallic strength: level moves -0.3801 eV
Cut moved 0.01 nm, barrier fixed: level moves up to 0.1115 eV
kT at 300 K = 0.0259 eV
Odd harmonic S_2 = 0.2 eV: Zak phase = -0.01286 rad
Film 4.96 nm: splitting = 0.05806 eV
Film 6.20 nm: splitting = 0.02404 eV
Splitting ratio = 0.4140, exp law = 0.4155
Field 0.3 MV/cm (rough): drop over tail = 0.0211 eV
Mass ratio 5.0 (rough): two-wave tail factor at fixed gap = 2.24
ALL CHECKS PASSED
```
